# Ground energy of a circular hard-wall wire on a staircase mesh: a program that tests the result

```python
# Result under test: for a circular hard-wall wire (radius R, mass m) the exact
# ground energy is E0 = hbar^2 j01^2 / (2 m R^2). On a square mesh of step h that
# keeps nodes with r < R and sets psi = 0 on all others, the energy is too low by
# the fraction 2 <delta> / R + O(h^2/R^2), where <delta> is the psi-weighted mean
# distance of the excluded neighbour nodes beyond the circle.
# Symbols: N = R/h; eigenvalues are stored as (k R)^2; j01, j11 = Bessel zeros.
import numpy as np
from numpy.polynomial import Polynomial
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import splu
from scipy.special import j0, j1, jn_zeros, kve

j01 = jn_zeros(0, 1)[0]
j11 = jn_zeros(1, 1)[0]


def solve_wire(N, shift_x=0.0, shift_y=0.0, true_length_links=False):
    """Lowest (kR)^2, node count, mean overshoot/h, flux/(lambda*sum psi)."""
    line = np.arange(-N - 2, N + 3)
    X, Y = np.meshgrid(line + shift_x, line + shift_y, indexing="ij")
    inside = X**2 + Y**2 < N**2 - 1e-9
    count = int(inside.sum())
    index = -np.ones(X.shape, dtype=int)
    index[inside] = np.arange(count)
    x, y = X[inside], Y[inside]
    own = np.arange(count)
    diagonal = np.zeros(count)
    rows, cols, cut_nodes, overshoots = [], [], [], []
    for dx, dy in ((1, 0), (-1, 0), (0, 1), (0, -1)):
        neighbour = np.roll(index, (-dx, -dy), axis=(0, 1))[inside]
        kept = neighbour >= 0
        cut = ~kept
        rows.append(own[kept])
        cols.append(neighbour[kept])
        cut_nodes.append(own[cut])
        overshoots.append(np.hypot(x + dx, y + dy)[cut] - N)
        strength = np.ones(count)
        if true_length_links:
            along = (x * dx + y * dy)[cut]
            across2 = (x**2 + y**2)[cut] - along**2
            strength[cut] = 1.0 / (np.sqrt(N**2 - across2) - along)
        diagonal += strength
    rows, cols = np.concatenate(rows), np.concatenate(cols)
    values = np.concatenate([-np.ones(len(rows)), diagonal])
    matrix = coo_matrix((values, (np.concatenate([rows, own]),
                                  np.concatenate([cols, own]))),
                        shape=(count, count)).tocsc()
    factor = splu(matrix, permc_spec="MMD_AT_PLUS_A", diag_pivot_thresh=0.0,
                  options=dict(SymmetricMode=True))
    psi = np.ones(count) / np.sqrt(count)
    for _ in range(25):                       # inverse iteration
        new = factor.solve(psi)
        eigenvalue = 1.0 / (psi @ new)
        psi = new / np.linalg.norm(new)
    weight = psi[np.concatenate(cut_nodes)]
    mean_overshoot = weight @ np.concatenate(overshoots) / weight.sum()
    flux_ratio = weight.sum() / (eigenvalue * psi.sum())
    return eigenvalue * N**2, count, mean_overshoot, flux_ratio


def relative_error(kR_squared):
    return 1.0 - kR_squared / j01**2          # positive when energy is too low


# --- exact levels against a variational radial calculation -------------------
points, weights = np.polynomial.legendre.leggauss(40)
points, weights = 0.5 * (points + 1), 0.5 * weights
for m_ang, zero in ((0, j01), (1, j11)):
    basis = [Polynomial([0] * (2 * n + m_ang) + [1, 0, -1]) for n in range(6)]
    f = np.array([p(points) for p in basis])
    df = np.array([p.deriv()(points) for p in basis])
    w = weights * points
    stiffness = (df * w) @ df.T + m_ang**2 * (f * w / points**2) @ f.T
    level = eigh(stiffness, (f * w) @ f.T, eigvals_only=True)[0]
    assert abs(level / zero**2 - 1) < 1e-7

# --- ratio of integrals that turns overshoot into an energy shift ------------
ratio = (quad(lambda r: r * j0(j01 * r), 0, 1)[0]
         / quad(lambda r: r * j0(j01 * r)**2, 0, 1)[0])
assert abs(ratio - 2 / (j01 * j1(j01))) < 1e-9

# --- five-point stencil acting on J0, averaged over the disc -----------------
step = 0.1
theta = 2 * np.pi * np.arange(64) / 64
px, py = np.outer(points, np.cos(theta)), np.outer(points, np.sin(theta))
phi = j0(j01 * np.hypot(px, py))
stencil = 4 * phi
for dx, dy in ((step, 0), (-step, 0), (0, step), (0, -step)):
    stencil = stencil - j0(j01 * np.hypot(px + dx, py + dy))
w = (weights * points)[:, None]
stencil_value = np.sum(w * phi * stencil) / step**2 / np.sum(w * phi**2)
assert abs(stencil_value - 4 * (1 - j0(j01 * step)) / step**2) < 1e-8
kh2 = (j01 * step)**2
assert abs(stencil_value / j01**2 - (1 - kh2 / 16)) < kh2**2 / 100

# --- successive halvings of the mesh ----------------------------------------
ladder = [10, 20, 40, 80, 160]
stair = [solve_wire(N) for N in ladder]
fixed = [solve_wire(N, true_length_links=True) for N in ladder]
stair_err = np.array([relative_error(s[0]) for s in stair])
fixed_err = np.array([relative_error(s[0]) for s in fixed])
predicted = np.array([2 * s[2] / N for s, N in zip(stair, ladder)])
for N, s, err, pred in zip(ladder, stair, stair_err, predicted):
    assert abs(s[3] - 1) < 1e-6               # flux rule
    assert 0 < err < 2 / N                    # too low, within the bound
    assert abs(err - pred) * N**2 < 2         # remainder is second order
halving_order = np.log2(stair_err[:-1] / stair_err[1:])
fixed_order = -np.polyfit(np.log(ladder), np.log(np.abs(fixed_err)), 1)[0]
assert 1.8 < fixed_order < 2.2                # true wall restores order two

# --- many meshes, and meshes slid under the circle ---------------------------
survey_N = np.arange(10, 61)
survey_err = np.array([relative_error(solve_wire(int(N))[0]) for N in survey_N])
survey_order = -np.polyfit(np.log(survey_N), np.log(survey_err), 1)[0]
assert 0.8 < survey_order < 1.2
worse_steps = int(np.sum(np.diff(survey_err) > 0))
offsets = (np.arange(4) + 0.5) / 8
slid_N = [10, 20, 40]
slid_err, slid_shift = [], []
for N in slid_N:
    runs = [solve_wire(N, a, b) for a in offsets for b in offsets]
    slid_err.append([relative_error(r[0]) for r in runs])
    slid_shift.append(np.mean([r[2] for r in runs]))
slid_err = np.array(slid_err)
slid_mean = slid_err.mean(axis=1)
slid_order = -np.polyfit(np.log(slid_N), np.log(slid_mean), 1)[0]
assert abs(slid_order - 1) < 0.1

# --- worked example: rough InGaAs gate-all-around wire -----------------------
R, mass = 10.0, 0.04                          # nm, electron masses
barrier, oxide_mass, oxide_nm = 2000.0, 0.2, 4.0   # meV, electron masses, nm
alpha, eps_wire, eps_oxide = 1.2, 14.0, 9.0   # 1/eV, relative permittivities
line_density, temperature = 0.1, 300.0        # electrons per nm, K
C = const.hbar**2 / (2 * const.m_e) / const.e * 1e21    # meV nm^2
E0 = C * j01**2 / (mass * R**2)
E1 = C * j11**2 / (mass * R**2)


def matching(E):
    k = np.sqrt(mass * E / C)
    kappa = np.sqrt(oxide_mass * (barrier - E) / C)
    return (k / mass * j1(k * R) * kve(0, kappa * R)
            - kappa / oxide_mass * kve(1, kappa * R) * j0(k * R))


E_finite = brentq(matching, 1e-3 * E0, E0)
kappa = np.sqrt(oxide_mass * (barrier - E_finite) / C)
dr = 0.025                                    # radial finite elements, nm
elements = int(round((R + 3.0) / dr))
K = np.zeros((elements + 1, elements + 1))
M = np.zeros_like(K)
for e in range(elements):
    mid = (e + 0.5) * dr
    local_mass, local_V = (mass, 0.0) if mid < R else (oxide_mass, barrier)
    overlap = mid * dr / 6 * np.array([[2, 1], [1, 2]])
    bend = C / local_mass * mid / dr * np.array([[1, -1], [-1, 1]])
    K[e:e + 2, e:e + 2] += bend + local_V * overlap
    M[e:e + 2, e:e + 2] += overlap
E_fem = eigh(K[:-1, :-1], M[:-1, :-1], eigvals_only=True,
             subset_by_index=[0, 0])[0]
assert abs(E_fem / E_finite - 1) < 1e-3

E_nonpar = (np.sqrt(1 + 4 * alpha * E0 / 1000) - 1) / (2 * alpha) * 1000


def enclosed(x):                              # charge fraction inside r = x R
    return x**2 * (j0(j01 * x)**2 + j1(j01 * x)**2) / j1(j01)**2


def density(x):
    return 2 * x * j0(j01 * x)**2 / j1(j01)**2


assert abs(enclosed(0.6) - quad(density, 0, 0.6)[0]) < 1e-10
shape = quad(lambda x: enclosed(x)**2 / x, 0, 1)[0]
direct = quad(lambda x: density(x) * quad(lambda t: enclosed(t) / t, x, 1)[0],
              0, 1)[0]
assert abs(shape - direct) < 1e-8
volt = const.e * line_density * 1e9 / (2 * np.pi * const.epsilon_0)
E_hartree = 1000 * volt / eps_wire * shape    # meV
oxide_field = volt / eps_oxide / (R * 1e-9) / 1e8       # MV/cm
kT = const.k * temperature / const.e * 1000
E_fermi = C / mass * (np.pi * line_density / 2)**2
next_ratio = 2 * np.exp(-(E1 - E0) / kT)
tunnel = np.exp(-2 * kappa * oxide_nm)
step_for_1pc = 0.01 * R / (2 * slid_shift[-1])

print(f"Radius {R:.1f} nm, mass {mass:.3f} m_e, hbar^2/2m_e {C:.3f} meV nm^2")
print(f"Bessel zeros: j01 {j01:.6f}, j11 {j11:.6f}; j01^2 {j01**2:.6f}")
print(f"Exact hard-wall ground energy: {E0:.4f} meV = {E0/1000:.6f} eV")
print("Staircase mesh, node on the axis:")
print("h (nm) | nodes | E (meV) | too low by (%) | <delta>/h | 2<delta>/R (%)")
for N, s, err, pred in zip(ladder, stair, stair_err, predicted):
    print(f"{R/N:.4f} | {s[1]} | {E0*(1-err):.4f} | {100*err:.4f} | "
          f"{s[2]:.4f} | {100*pred:.4f}")
print("Order from each halving:", " ".join(f"{p:.3f}" for p in halving_order))
print("True-length links: h (nm) | E (meV) | too low by (%)")
for N, err in zip(ladder, fixed_err):
    print(f"{R/N:.4f} | {E0*(1-err):.5f} | {100*err:.5f}")
print(f"Fitted order with true-length links: {fixed_order:.3f}")
print(f"Stencil-only error at h = 1 nm: {100*(1-stencil_value/j01**2):.4f} %")
print(f"Fitted order, staircase, R/h = 10 to 60: {survey_order:.3f}")
print(f"Refinements R/h -> R/h+1 that raised the error: {worse_steps} of "
      f"{len(survey_N)-1}")
print("Meshes slid sideways (16 positions):")
print("h (nm) | mean error (%) | least (%) | greatest (%) | mean <delta>/h")
for N, errs, d in zip(slid_N, slid_err, slid_shift):
    print(f"{R/N:.4f} | {100*errs.mean():.4f} | {100*errs.min():.4f} | "
          f"{100*errs.max():.4f} | {d:.4f}")
print(f"Fitted order of the slid-mesh mean: {slid_order:.3f}")
print(f"Step for a 1 % mean error on slid meshes: {step_for_1pc:.3f} nm")
print("Effects left out (rough parameters):")
print(f"Barrier {barrier/1000:.1f} eV, oxide mass {oxide_mass:.2f} m_e: "
      f"E = {E_finite:.2f} meV ({100*(E_finite/E0-1):+.1f} %)")
print(f"Same by radial finite elements: {E_fem:.2f} meV")
print(f"Non-parabolicity {alpha:.1f} /eV: E = {E_nonpar:.2f} meV "
      f"({100*(E_nonpar/E0-1):+.1f} %)")
print(f"Line density {line_density:.2f} /nm, permittivity {eps_wire:.0f}: "
      f"Hartree shift (potential zero at r = R) {E_hartree:+.2f} meV ({100*E_hartree/E0:+.1f} %)")
print(f"Hartree shape integral: {shape:.4f}")
print(f"Next hard-wall subband above ground: {E1-E0:.2f} meV; kT at "
      f"{temperature:.0f} K: {kT:.2f} meV")
print(f"Hard-wall Boltzmann population ratio, next pair to ground: {next_ratio:.3f}")
print(f"Fermi energy above subband at 0 K: {E_fermi:.2f} meV")
print(f"Oxide field at wire surface (permittivity {eps_oxide:.0f}): "
      f"{oxide_field:.4f} MV/cm")
print(f"Decay constant in oxide: {kappa:.3f} /nm; tunnelling factor through "
      f"{oxide_nm:.0f} nm: {tunnel:.1e}")
print("all tests passed")
```

It prints:

```
Radius 10.0 nm, mass 0.040 m_e, hbar^2/2m_e 38.100 meV nm^2
Bessel zeros: j01 2.404826, j11 3.831706; j01^2 5.783186
Exact hard-wall ground energy: 55.0846 meV = 0.055085 eV
Staircase mesh, node on the axis:
h (nm) | nodes | E (meV) | too low by (%) | <delta>/h | 2<delta>/R (%)
1.0000 | 305 | 52.4789 | 4.7304 | 0.2305 | 4.6098
0.5000 | 1245 | 53.5143 | 2.8508 | 0.2839 | 2.8386
0.2500 | 5013 | 54.1988 | 1.6081 | 0.3217 | 1.6087
0.1250 | 20069 | 54.6770 | 0.7399 | 0.2957 | 0.7394
0.0625 | 80369 | 54.8688 | 0.3917 | 0.3134 | 0.3917
Order from each halving: 0.731 0.826 1.120 0.917
True-length links: h (nm) | E (meV) | too low by (%)
1.0000 | 54.92157 | 0.29594
0.5000 | 55.04452 | 0.07274
0.2500 | 55.07469 | 0.01796
0.1250 | 55.08214 | 0.00445
0.0625 | 55.08398 | 0.00110
Fitted order with true-length links: 2.016
Stencil-only error at h = 1 nm: 0.3609 %
Fitted order, staircase, R/h = 10 to 60: 0.871
Refinements R/h -> R/h+1 that raised the error: 20 of 50
Meshes slid sideways (16 positions):
h (nm) | mean error (%) | least (%) | greatest (%) | mean <delta>/h
1.0000 | 7.2105 | 6.4736 | 7.8398 | 0.3670
0.5000 | 3.6589 | 3.3155 | 4.1780 | 0.3690
0.2500 | 1.8206 | 1.6917 | 1.9436 | 0.3655
Fitted order of the slid-mesh mean: 0.993
Step for a 1 % mean error on slid meshes: 0.137 nm
Effects left out (rough parameters):
Barrier 2.0 eV, oxide mass 0.20 m_e: E = 40.95 meV (-25.7 %)
Same by radial finite elements: 40.95 meV
Non-parabolicity 1.2 /eV: E = 51.86 meV (-5.9 %)
Line density 0.10 /nm, permittivity 14: Hartree shift (potential zero at r = R) +14.02 meV (+25.4 %)
Hartree shape integral: 0.6814
Next hard-wall subband above ground: 84.76 meV; kT at 300 K: 25.85 meV
Hard-wall Boltzmann population ratio, next pair to ground: 0.075
Fermi energy above subband at 0 K: 23.50 meV
Oxide field at wire surface (permittivity 9): 0.0320 MV/cm
Decay constant in oxide: 3.207 /nm; tunnelling factor through 4 nm: 7.2e-12
all tests passed
```
